# Stress around a filled via deep in a substrate

**Conventions.** A straight via (index f) of radius $a$ fills a hole in a substrate, the matrix (index m), and is bonded to it directly. Both solids are isotropic and linearly elastic, with Young's modulus $E>0$ and Poisson ratio $-1<\nu<1/2$, and strains are small. Cylindrical coordinates $r,\theta,z$ have $z$ along the via axis. Tensile stress is positive.

Strains are measured from the stress-free matrix at the final temperature. Relative to this state, the via, if it were cut free, would have the strain $e$ in all three directions. This is the misfit strain: $e>0$ means that the free via is too large for its hole. The interface pressure is $p=-\sigma_r(a)$, so $p>0$ means compression across the interface and $p<0$ means tension.

The cross-section considered lies far from both ends of the via. There the fields are axisymmetric and independent of $z$, and the axial strain has one value $\varepsilon_0$ in both solids.

## Problem 1. The form of the field

Find the general radial displacement $u(r)$ and the form of $\sigma_r$ and $\sigma_\theta$ in a solid without misfit. State what changes when the solid carries a uniform misfit strain.

**Solution.** The strains are $\varepsilon_r=u'$, $\varepsilon_\theta=u/r$ and $\varepsilon_z=\varepsilon_0$. With the Lamé constants

$$\lambda=\frac{E\nu}{(1+\nu)(1-2\nu)},\qquad G=\frac{E}{2(1+\nu)},$$

Hooke's law reads

$$\sigma_r=(\lambda+2G)u'+\lambda\frac{u}{r}+\lambda\varepsilon_0,\qquad
\sigma_\theta=\lambda u'+(\lambda+2G)\frac{u}{r}+\lambda\varepsilon_0 .$$

Radial equilibrium without body force requires

$$\frac{d\sigma_r}{dr}+\frac{\sigma_r-\sigma_\theta}{r}=0 .$$

Here $\sigma_r-\sigma_\theta=2G(u'-u/r)$, and $(u'-u/r)/r=(u/r)'$. The left side therefore collects into

$$(\lambda+2G)\frac{d}{dr}\left(u'+\frac{u}{r}\right)=0 .$$

The factor $\lambda+2G$ is positive, so $u'+u/r=(ru)'/r$ is a constant, called $2C$. Integration gives

$$u=Cr+\frac{B}{r}.$$

Inserted into Hooke's law, this yields

$$\sigma_r=A-\frac{H}{r^2},\qquad \sigma_\theta=A+\frac{H}{r^2},$$

with $A=2(\lambda+G)C+\lambda\varepsilon_0$ and $H=2GB$.

A uniform misfit strain $e$ is subtracted from each strain in Hooke's law. It adds the same constant, $-(3\lambda+2G)e$, to $\sigma_r$ and to $\sigma_\theta$. This constant drops out of the equilibrium equation, so the form of $u$ is unchanged and $A$ is shifted by that constant.

## Problem 2. The matrix as a hollow cylinder

Let the matrix fill $a<r<b$. Its outer face is free and its inner face carries the pressure $p$. Find the stresses and the hoop strain at the hole. Use the abbreviation $s=a^2/(b^2-a^2)$.

**Solution.** The condition $\sigma_r(b)=0$ gives $H=Ab^2$. The condition $\sigma_r(a)=-p$ then gives $A(b^2/a^2-1)=p$, hence $A=sp$. Since $sb^2=(1+s)a^2$,

$$\sigma_r=p\left[s-(1+s)\frac{a^2}{r^2}\right],\qquad
\sigma_\theta=p\left[s+(1+s)\frac{a^2}{r^2}\right].$$

The axial stress follows from $E_m\varepsilon_0=\sigma_z-\nu_m(\sigma_r+\sigma_\theta)$:

$$\sigma_{z,m}=E_m\varepsilon_0+2\nu_m s p .$$

Eliminating $\sigma_z$ from the hoop strain gives

$$\varepsilon_\theta=\frac{1+\nu_m}{E_m}\left[(1-\nu_m)\sigma_\theta-\nu_m\sigma_r\right]-\nu_m\varepsilon_0 .$$

At the hole $\sigma_r=-p$ and $\sigma_\theta=(1+2s)p$, so

$$\frac{u(a)}{a}=\frac{1+\nu_m}{E_m}\,p\left[1+2s(1-\nu_m)\right]-\nu_m\varepsilon_0 .$$

## Problem 3. The via

Find the axial stress in the via and the hoop strain at its surface, expressed by $p$, $e$ and $\varepsilon_0$.

**Solution.** The displacement must stay finite at $r=0$, so $B=0$ in the via. Then $u=Cr$, and $\sigma_r=\sigma_\theta=-p$ throughout the via. The elastic axial strain is $\varepsilon_0-e$, and Hooke's law gives

$$\varepsilon_0-e=\frac{\sigma_{z,f}+2\nu_f p}{E_f}
\quad\Rightarrow\quad
\sigma_{z,f}=E_f(\varepsilon_0-e)-2\nu_f p .$$

The hoop strain is the misfit strain plus the elastic part:

$$\frac{u(a)}{a}=e+\frac{-(1-\nu_f)p-\nu_f\sigma_{z,f}}{E_f}.$$

Substituting $\sigma_{z,f}$ and using $1-\nu_f-2\nu_f^2=(1+\nu_f)(1-2\nu_f)$,

$$\frac{u(a)}{a}=(1+\nu_f)e-\nu_f\varepsilon_0-\frac{(1+\nu_f)(1-2\nu_f)}{E_f}\,p .$$

The factor $1+\nu_f$ in front of $e$ has a direct origin. At $p=0$ and $\varepsilon_0=0$ the via is held at zero axial strain, and the suppressed axial misfit reappears sideways as $\nu_f e$.

## Problem 4. Joining via and matrix

No net axial force acts on the composite cylinder of outer radius $b$. Determine $p$ and $\varepsilon_0$.

**Solution.** The bond makes $u(a)$ equal on both sides. Define

$$D=\frac{(1+\nu_f)(1-2\nu_f)}{E_f}+\frac{1+\nu_m}{E_m},\qquad
D_s=D+\frac{2s(1-\nu_m^2)}{E_m}.$$

Equating the two hoop strains gives

$$D_s\,p+(\nu_f-\nu_m)\varepsilon_0=(1+\nu_f)e .$$

Zero axial force means $a^2\sigma_{z,f}+(b^2-a^2)\sigma_{z,m}=0$, or $s\sigma_{z,f}+\sigma_{z,m}=0$. With the axial stresses found above,

$$-2s(\nu_f-\nu_m)\,p+(E_m+sE_f)\,\varepsilon_0=sE_f e .$$

The determinant of these two linear equations is

$$\Delta=D_s(E_m+sE_f)+2s(\nu_f-\nu_m)^2 .$$

It is positive, so the solution is unique. Cramer's rule gives

$$p=\frac{(1+\nu_f)E_m+s(1+\nu_m)E_f}{\Delta}\,e,$$

$$\varepsilon_0=\frac{s\left[D_sE_f+2(\nu_f-\nu_m)(1+\nu_f)\right]}{\Delta}\,e .$$

## Problem 5. The infinite matrix

Take $b\to\infty$ at fixed $a$. State the complete stress field and check the pressure in two special cases.

**Solution.** In this limit $s\to0$, $D_s\to D$ and $\Delta\to DE_m>0$. Hence $\varepsilon_0\to0$: a wide matrix holds the via at zero axial strain. The pressure becomes

$$\boxed{\,p=\frac{(1+\nu_f)\,e}{\dfrac{(1+\nu_f)(1-2\nu_f)}{E_f}+\dfrac{1+\nu_m}{E_m}}\,}$$

The stresses in the matrix, $r>a$, are

$$\boxed{\,\sigma_r=-p\,\frac{a^2}{r^2},\qquad \sigma_\theta=+p\,\frac{a^2}{r^2},\qquad \sigma_z=0\,}$$

and those in the via, $r<a$, are

$$\sigma_r=\sigma_\theta=-p,\qquad \sigma_z=-E_fe-2\nu_fp .$$

The three normal stresses in the matrix add up to zero. The matrix is therefore sheared without a change of volume. The axial force of the via is balanced by a matrix stress that tends to zero at each point while the area that carries it grows without bound.

*Equal elastic constants.* With $E_f=E_m=E$ and $\nu_f=\nu_m=\nu$, the denominator is $2(1+\nu)(1-\nu)/E$, so

$$p=\frac{Ee}{2(1-\nu)} .$$

*Rigid matrix.* For $E_m\to\infty$ the pressure tends to $p=E_fe/(1-2\nu_f)$. The axial stress in the via is then

$$\sigma_z=-E_fe\left(1+\frac{2\nu_f}{1-2\nu_f}\right)=-\frac{E_fe}{1-2\nu_f}=-p .$$

The via is under hydrostatic stress, as it must be when all three components of its misfit are suppressed equally.

## Problem 6. Constants for copper in silicon

A copper via in silicon is free of stress at the anneal temperature $T_a=$ 673 K and is cooled to $T=$ 293 K. Obtain isotropic elastic constants from the cubic ones, and find the misfit strain.

**Solution.** The model replaces each cubic crystal by an isotropic solid with the bulk modulus $K$ and the Hill average $G$ of the Voigt and Reuss shear moduli:

$$K=\frac{C_{11}+2C_{12}}{3},\qquad G=\frac{G_V+G_R}{2},$$

$$G_V=\frac{C_{11}-C_{12}+3C_{44}}{5},\qquad
G_R=\frac{5(C_{11}-C_{12})C_{44}}{4C_{44}+3(C_{11}-C_{12})}.$$

Young's modulus and Poisson's ratio follow from

$$E=\frac{9G}{3+G/K},\qquad \nu=\frac{3-2G/K}{2(3+G/K)} .$$

The inputs are compiled values: the elastic constants of Cu from Blaschke, those of Si from Oses 2018, and both expansion coefficients $\alpha$ from Kaye and Laby Online (NPL).

| Quantity | Cu (via) | Si (matrix) |
|---|---|---|
| $C_{11}$ (GPa) | 168.3 | 165.64 |
| $C_{12}$ (GPa) | 121.2 | 63.94 |
| $C_{44}$ (GPa) | 75.7 | 79.51 |
| $\alpha$ (ppm/K) | 16.5 | 2.6 |
| $K$ (GPa) | 137 | 97.8 |
| $G$ (GPa) | 47.5 | 66.5 |
| $E$ (GPa) | 128 | 163 |
| $\nu$ | 0.345 | 0.223 |

The elastic constants and expansion coefficients are held constant during cooling. The free via changes its length by the relative amount $\alpha_f(T-T_a)$ and the free matrix by $\alpha_m(T-T_a)$. To first order in these strains,

$$e=(\alpha_f-\alpha_m)(T-T_a).$$

The result is $e=$ −0.528 %. It is negative because copper has the larger expansion coefficient and the temperature falls: the free via is too small for its hole.

## Problem 7. Stresses after cooling

Calculate the interface pressure and the stresses in the via and in the silicon. State the condition on the yield stress of the via under which the elastic solution applies. Then find how much the interface stress changes if the matrix ends at $b=$ 10 $a$.

**Solution.** The boxed pressure formula gives $p=$ −658 MPa. The negative sign means that the interface is pulled in tension. The stresses in the silicon are:

| $r/a$ | $\sigma_r$ (MPa) | $\sigma_\theta$ (MPa) |
|---|---|---|
| 1 | 658 | −658 |
| 2 | 164 | −164 |
| 4 | 41.1 | −41.1 |

The silicon is in radial tension and circumferential compression.

In the copper $\sigma_r=\sigma_\theta=$ 658 MPa and $\sigma_z=$ 1130 MPa. With two equal principal stresses, the von Mises stress is

$$\sigma_{\mathrm{vM}}=|\sigma_z-\sigma_r|=\left|-E_fe+(1-2\nu_f)p\right| .$$

It equals 470 MPa at the end of the cooling. Since $p$ is proportional to $e$, and $e$ to $T-T_a$, this stress grows linearly with the temperature drop. The elastic solution applies if the yield stress of the via exceeds the von Mises stress at each temperature passed.

For the finite matrix, $s=1/(b^2/a^2-1)$ is inserted into the pressure formula of Problem 4. This gives $p=$ −650 MPa, whose magnitude is smaller than that for the infinite matrix by 1.17 %.

## Problem 8. Reach of the stress field

The via has the radius $a=$ 2.5 µm. Beyond which distance from its axis do both in-plane normal stresses in the infinite silicon matrix stay below $\sigma_*=$ 50 MPa in magnitude?

**Solution.** Both components have the magnitude $|p|a^2/r^2$, which decreases with $r$. Setting it equal to $\sigma_*$ gives

$$r_*=a\sqrt{\frac{|p|}{\sigma_*}} .$$

This is $r_*=$ 9.07 µm from the axis, or 6.57 µm from the interface. At fixed misfit and fixed elastic constants $p$ does not depend on $a$, so $r_*$ is proportional to the via radius. Halving the radius halves this distance and leaves the interface stress unchanged.